Relaxed layers and species balance in dynamic sputter simulations

**Definitions and conventions**

A dynamic binary-collision program divides a target into layers parallel to its surface. The setting discussed here decides what happens to those layers after atoms have been implanted, displaced or ejected: their thicknesses may stay rigid or may relax. The symbols are:

- aᵢⱼ: areal density of species j in layer i, in atoms/nm²
- Aⱼ = Σᵢ aᵢⱼ: total areal density of species j
- vⱼ: volume assigned to one atom of species j, in nm³
- hᵢ, nᵢ: thickness and number density of layer i
- cᵢⱼ = aᵢⱼ / Σₖ aᵢₖ: atomic fraction
- Φ: fluence of projectile atoms per nm²; 1/nm² equals 10¹⁴/cm²
- x: depth, measured inward from the moving surface.

The target is amorphous and laterally uniform, and thick enough to stop every particle. A fluence step ΔΦ is represented by N projectile histories, each of weight w = ΔΦ/N.

**What the setting fixes**

Relaxed layers rest on one material assumption: atomic volumes add. Then

hᵢ = Σⱼ vⱼ aᵢⱼ.

Dividing the number of atoms per area by this thickness, and then dividing numerator and denominator by Σₖ aᵢₖ, gives

nᵢ = Σⱼ aᵢⱼ / Σⱼ vⱼ aᵢⱼ = 1 / Σⱼ cᵢⱼ vⱼ.

The density therefore depends on composition and not on how many atoms the layer holds. It is not a single constant. It stays constant when the mean atomic volume Σⱼ cᵢⱼvⱼ stays constant, as it does for equal volumes or unchanged composition. "Fixed density" means a fixed rule linking density to composition.

With rigid layers, a gain Δa in a layer of thickness h raises its density by Δa/h without limit.

**What the collision calculation supplies**

Let a projectile of mass m₁, energy E, speed v and direction û meet an atom at rest of mass m₂, displaced sideways by b along the unit vector ê. With reduced mass μ = m₁m₂/(m₁+m₂), relative energy E_c = μv²/2 and repulsion V(r), conservation of angular momentum and energy gives

r² dφ/dt = vb,
dr/dt = ±v √g, g = 1 − V(r)/E_c − b²/r².

Their ratio is dφ/dr = ±b/(r²√g). The path in and the path out from the closest distance R sweep equal angles, so the deflection from a straight line is

θ = π − 2b ∫_R^∞ dr / (r²√g).

The relative velocity turns from vû to v(cos θ û − sin θ ê), because repulsion drives the projectile away from its partner. The partner receives the momentum lost by the relative motion:

P = μv[(1 − cos θ)û + sin θ ê]
  = 2μv s [s û + √(1−s²) ê], s = sin(θ/2).

The bracket in the last line is a unit vector. With v² = 2E/m₁, the transferred energy is

T = P²/(2m₂) = 4μ²E s²/(m₁m₂) = [4m₁m₂/(m₁+m₂)²] E s².

Subtracting P from the projectile's momentum gives its new direction.

Between collisions a particle travels λ = n^(−1/3). One partner per flight requires λπp_max² = 1/n, hence πp_max² = n^(−2/3). Impact parameters are uniform in area, so b = p_max√ξ with ξ uniform between 0 and 1. The partner's species is drawn from the local composition. Electronic loss is taken proportional to √E. A particle at the surface escapes if Eu_z² exceeds its barrier U, where u_z is the direction cosine along the normal; otherwise it is turned back. A particle whose energy has fallen to the lowest barrier cannot escape, since u_z² ≤ 1, and is counted as stopped. The same energy serves as the displacement threshold: a struck atom leaves its site if T exceeds it. This is well below the few tens of eV typical of real metals; in the example below, a 25 eV threshold for relocation gives about 79 retained oxygen atoms per nm² and ΔH ≈ −0.58 nm, close to the values with 5 eV. The projectile gains its barrier energy on entering the target.

**Why each species has its own balance**

During one fluence step, let D be the number of atoms of one species knocked from their sites, I the number arriving from outside, S the number that stop, R the number of reflected projectiles and Q the number of sputtered atoms. Every moving atom has one beginning and one end:

D + I = S + R + Q, hence S − D = I − R − Q.

Each layer is updated by w times its stops minus its departures. Summed over layers, this gives for every species

ΔAⱼ = w(Iⱼ − Rⱼ − Qⱼ).

Displacements inside the target cancel. A balance of the total atom number would be weaker: it could hold while oxygen was silently exchanged for titanium.

A finite step can remove more atoms of a rare species from a layer than the layer held at the start. Taking the deficit from the nearest layers containing that species preserves Aⱼ, but moves atoms for a numerical reason. The amount moved should therefore be small compared with the quantities of interest.

Since the total thickness is H = Σⱼ vⱼAⱼ, the surface displacement follows from the same balance:

ΔH = Σⱼ vⱼ ΔAⱼ.

Relaxation changes thicknesses and leaves every aᵢⱼ untouched, so it cannot disturb conservation.

**Merging and splitting**

Layers that become too thin are merged with a neighbour, and layers that become too thick are halved. The quantities to add or halve are the areal densities. For two layers holding N₁ and N₂ atoms per area with fractions c₁ and c₂, averaging the fractions instead would change the amount of the species by

(N₁+N₂)(c₁+c₂)/2 − (N₁c₁+N₂c₂) = −(N₁−N₂)(c₁−c₂)/2.

This vanishes if the layers hold equal numbers of atoms or have equal compositions, and not otherwise. Adding areal densities conserves both species and volume, because hᵢ is linear in aᵢⱼ. Its cost is depth resolution: the two compositions are mixed.

**The continuum limit**

Let Sⱼ(x) now be the net gain of species j per volume and per unit fluence, and let u(x) = dx/dΦ be the velocity of a marker in the material. Between two markers the content changes through Sⱼ alone. For a thin interval this reads

∂nⱼ/∂Φ + ∂(nⱼu)/∂x = Sⱼ.

Multiply by vⱼ and sum. Additive volumes mean Σⱼ vⱼnⱼ = 1 at all depths and fluences, so the first term vanishes and the second becomes ∂u/∂x:

∂u/∂x = Σⱼ vⱼSⱼ.

Material flows so as to make room for what has been added. Two solvable cases show what relaxed layers should reproduce.

**First case: implantation without erosion**

Let projectiles p stop with a prescribed depth distribution f(x), whose cumulative form is F(x), and let nothing else move. The surface is the origin, so u(0) = 0 and a marker at X obeys

dX/dΦ = v_p F(X).

For F = 1 − exp(−X/L), multiply numerator and denominator of dX/F by exp(X/L):

exp(X/L) dX / [exp(X/L) − 1] = v_p dΦ.

The left side is L d ln[exp(X/L) − 1]. Integration from X₀ gives

exp(X/L) − 1 = [exp(X₀/L) − 1] exp(v_pΦ/L).

A marker far below the implanted zone, X₀ ≫ L, moves down by v_pΦ, the full added volume. At small fluence the shift is v_pΦF(X₀), the volume added above the marker.

Take X₀ = L = 3.0 nm, Φ = 300/nm² and v_p = 0.00696 nm³. The exponent is 0.696, and X = 3.0 ln(1 + 1.718 × 2.006) ≈ 4.48 nm. Relaxed layers and the formula both give 4.4754 nm.

The top layer, initially 0.5 nm of titanium, ends at 96.9 atoms/nm³. A rigid layer would reach

56.6 + 300[1 − exp(−0.5/3.0)]/0.5 = 148.7 atoms/nm³.

This exceeds even 1/v_p ≈ 144 atoms/nm³, the density assigned to pure oxygen. The rigid layer has left the range of densities that its own atomic volumes allow.

**Second case: steady erosion**

Let the surface also emit Y atoms per projectile, in proportion to surface composition, with no reflection and no internal relocation. Write Y_p and Y_t for the yields of implanted and target atoms. Emission makes the material approach the surface, so

u(x) = −W + v_pF(x), W = v_pY_p + v_tY_t.

In the steady state d(n_pu)/dx = f, hence n_pu = F + C. Deep inside, n_p = 0 and F = 1, which gives C = −1 and

n_p = (1 − F)/(W − v_pF).

A constant content of implanted atoms requires Y_p = 1, and therefore Y_t = Y − 1. Substitution gives

n_p = (1 − F) / [v_p(1 − F) + v_t(Y − 1)].

The target density is n_t = (1 − v_pn_p)/v_t, which equals (Y − 1) divided by the same denominator. The atomic fraction is thus

c_p = (1 − F) / [(1 − F) + (Y − 1)].

For a prescribed F(x) the volumes have dropped out of the composition. They remain in the density and in the thickness change,

dH/dΦ = v_p(1 − Y_p) − v_tY_t = −v_t(Y − 1).

At the surface c_p = 1/Y. As Y falls towards 1 the surface tends to pure projectile material, and for Y < 1 this steady state does not exist: even a surface made of implanted atoms could not emit them as fast as they arrive. If a fraction r is reflected, the surface balance becomes Yc_p = 1 − r, and the condition is Y > 1 − r.

For Y = 3.0, L = 3.0 nm and nominal layers of 0.1 nm, the layer method gives −0.03533 nm³ per projectile, equal to the formula at the printed precision. The formula's surface density is 23.65 implanted atoms/nm³, and the largest profile error at the final step is 1.7% of that value. This error is not constant: as the top layer thins and merges, it ripples between about 0.8% and 2.1%. It sits in the top two layers, and its mean is roughly proportional to the layer thickness, about 3.2%, 1.4% and 0.7% for 0.2, 0.1 and 0.05 nm. It is thus of the order of h/(2L), here 1.7%, the relative change of 1 − F over half a layer; the two-digit agreement is accidental.

**Worked example: an oxygen beam on titanium**

A 2 keV O₂⁺ beam strikes titanium at normal incidence. Each molecule is treated as two independent 1 keV oxygen atoms. Rough densities of 4.5 g/cm³ for Ti and 4.2 g/cm³ for TiO₂ give v_Ti = 0.01766 nm³ and, from half the remaining volume of a TiO₂ unit, v_O = 0.00696 nm³. Both surface barriers are set to 5 eV, a rough value. The repulsion uses the krypton-carbon screening function.

The fluence is 100 O/nm², or 10¹⁶ O/cm², in 50 steps of 100 histories, so w = 0.020/nm². The target starts as 20 nm of titanium in 0.5 nm layers. The oxygen balance is

100 − 13.20 reflected − 8.98 sputtered = 77.82 retained per nm².

Titanium loses 61.28 atoms/nm². These digits belong to the ledger of one run. New random numbers move the entries by up to about 0.7/nm², and layers of 0.25 nm give about 79 retained oxygen and 63 lost titanium atoms per nm², with ΔH = −0.57 nm instead of −0.54 nm, shifts of the size of the counting noise estimated below. The largest discrepancy between layer contents and this ledger is 2×10⁻¹³/nm², which is rounding error. The overdraft moved between layers is 0.000/nm² at the printed precision.

The thickness change has two parts:

swelling: 0.00696 × 77.82 = 0.54 nm
recession: 0.01766 × 61.28 = 1.08 nm
ΔH = 0.54 − 1.08 = −0.54 nm.

Half of the recession is hidden by swelling. A crater depth read as titanium loss alone would, in this model, underestimate that loss by a factor of two.

The oxygen fraction lies between about 0.21 and 0.25 in the listed layers down to 2.8 nm, and falls to 0.04 at 7 nm. The largest value, 0.252 at 0.73 nm, stands above its neighbours, which have 0.208 and 0.225. That layer is about 0.34 nm thick and holds roughly 280 oxygen atoms in units of w, so a Poisson estimate of its scatter is 6%. The small peak is not reproducible: other random sequences put the maximum between about 0.23 and 0.26, at depths from 1.0 to 2.2 nm. Its position should not be interpreted. Its density is

1/(0.252 × 0.00696 + 0.748 × 0.01766) ≈ 66.8 atoms/nm³,

18% above the 56.6 atoms/nm³ of the initial titanium. Within this model, that is the size of the error in calling the density constant; the scatter of the maximum fraction spreads it over about 16 to 19%. The figure depends on v_O: with zero oxygen volume, the same composition would be 34% denser in atoms than the initial titanium.

Two calculations with 2000 histories each, on frozen targets with the same barriers, isolate the effect of the altered composition. The titanium yield falls from 0.711 ± 0.027 to 0.527 ± 0.021 per oxygen atom; the uncertainties are standard errors. Dilution alone, with a surface oxygen fraction of 0.21, would suggest 0.711 × 0.79 ≈ 0.56. The result is compatible with that estimate within its noise.

The altered target emits 0.527 + 0.180 ≈ 0.71 atoms per projectile. The steady state derived above would need more than 1 − 0.13 = 0.87. If the total yield and reflection stayed near these values and emission followed surface composition, oxygen would continue to accumulate past the TiO₂ fraction of 0.667. The present dose ends well below that limit. A longer run needs a rule for the release of excess oxygen, which conservation and relaxation do not provide.

**Comparison with real titanium**

Oxygen beams of a few keV are used in depth profiling, so the energy is in a familiar range; the current density of 0.1 mA/cm² is a rough choice. The dose corresponds to 801 µC/cm² of O₂⁺ and takes 8.0 s.

One insecure assumption is the oxygen volume. Titanium can dissolve oxygen between its lattice sites with much less expansion than v_O implies. The oxygen fractions reached here, at most about 0.25, are far below that of TiO₂, from which v_O was taken. That swelling hides half of the recession is therefore a consequence of the chosen volume, not a prediction for real titanium. With the collision results held fixed, zero oxygen volume changes ΔH from −0.54 to −1.08 nm. A lighter oxide of 3.9 g/cm³ gives −0.45 nm. The thickness change is therefore uncertain by a factor of about two, far more than its counting noise.

Surface chemistry matters too. Lowering the oxygen barrier from 5 to 2.5 eV on the same altered target raises the oxygen yield from 0.180 ± 0.010 to 0.327 ± 0.015. Because the lowest barrier also sets the stopping energy and the displacement threshold, both of these fall to 2.5 eV for oxygen and titanium alike. The rise is therefore the combined effect of these changes, not of the surface barrier alone.

Thermal diffusion is negligible at room temperature. With rough values D₀ = 0.5 cm²/s and Q = 2.1 eV, the length √(2Dt), where D = D₀ exp(−Q/kT), is about 10⁻¹⁰ nm at 300 K. Setting it equal to one layer thickness h₀ gives

T = Q / [k ln(2D₀t/h₀²)] ≈ 680 K.

Diffusion enhanced by the beam is not included. Residual O₂ at 10⁻⁸ Torr brings 0.6% as many oxygen atoms as the beam, so it is a small correction here even if all of them stick. The target also starts as bare metal, whereas titanium exposed to air carries an oxide film a few nanometres thick. With the volumes used here, 3 nm of TiO₂ holds 95 titanium atoms/nm², more than the 61 removed in the example. The example therefore describes a surface cleaned beforehand, not the first nanometres of an air-exposed sample. Crystal channelling, overlap of the two cascades of one molecule and simultaneous collisions are also omitted. The yields are results of this model, not measurements.

**Choosing the settings**

Use relaxed layers whenever the implanted or removed amount is not small compared with a layer's content. Rigid layers are adequate for a static yield, where the target is not updated.

Choose the atomic volumes from the phase expected to form. If that phase is uncertain, repeat the thickness estimate with other volumes. The formula ΔH = Σⱼ vⱼΔAⱼ gives a first estimate without new collisions, provided the altered density would not greatly change the trajectories.

Choose the layer thickness h₀ well below the depth over which composition varies. Layers thinner than the flight length n^(−1/3), here 0.26 nm, can still change the computed yields, but the collision model does not resolve the path on that scale, so such detail should not be trusted.

Choose ΔΦ so that emission during one step removes a small part of the thinnest permitted surface layer:

YΔΦ ≪ n h₀/2,

if merging begins at half the nominal thickness. This counts emitted atoms only. Atoms relocated within the target also enter and leave the layer, and they are far more numerous: in the example, the atoms knocked from their sites in one step amount to about half the content of the top layer and to about the whole content of the most disturbed layer, although some stop again in the same layer. The condition is therefore a first estimate, to be checked by changing the step. In the example the initial values are 0.711 × 2 = 1.4 and 56.6 × 0.25 = 14 atoms/nm², a ratio of 10%. Doubling the step, with 100 histories per step and new random numbers, changes retained oxygen from 77.8 to 77.7/nm² and ΔH from −0.541 to −0.529 nm.

Counting noise sets the meaning of that agreement. The standard error of the fresh-target yield implies a spread of 0.027√2000 ≈ 1.2 titanium atoms per history. Over 5000 histories this gives 100 × 1.2/√5000 ≈ 1.7 atoms/nm², or 0.03 nm in thickness. The run with the doubled step has only 2500 histories, which gives 2.4 atoms/nm², or 0.04 nm. The difference between the two runs therefore has a standard error of about √(0.03² + 0.04²) = 0.05 nm. The change of 0.012 nm is smaller, so the comparison shows no step error above the noise. Resolving a smaller one would require more histories, not finer layers.

The numerical output follows.

Computed results

```
Coulomb scattering error: 3.6e-14
screened sin^2(theta/2), integral / orbit: 0.426939 / 0.426939
largest scattering-table error: 2.7e-04
rough densities Ti, TiO2, lighter TiO2: 4.5, 4.2, 3.9 g/cm^3
atomic volumes O, Ti: 0.00696, 0.01766 nm^3
swelling test: dose 300 /nm^2, stopping length 3.0 nm
marker from 3.0 nm to, layers / formula: 4.4754 / 4.4754 nm
top-layer density, relaxed / rigid: 96.9 / 148.7 /nm^3
steady test: total yield 3.0, layer 0.1 nm, length 3.0 nm
thickness rate, layers / formula: -0.03533 / -0.03533 nm^3 per O
steady surface O density, formula: 23.65 /nm^3
largest profile error / surface O density: 0.0168
energy per O atom: 1000 eV; O2+ energy: 2.0 keV
surface barriers O, Ti: 5.0, 5.0 eV
O fluence: 100 /nm^2 = 1.0e+16 /cm^2
initial thickness, nominal layer: 20.0, 0.5 nm
fluence steps, histories per step: 50, 100
weight of one history: 0.020 /nm^2
O reflected: 13.20 /nm^2
O sputtered: 8.98 /nm^2
O retained: 77.82 /nm^2
Ti sputtered: 61.28 /nm^2
largest species-ledger error: 2.1e-13 /nm^2
overdraft moved between layers: 0.000 /nm^2
swelling by retained O: 0.541 nm
recession by lost Ti: 1.082 nm
net thickness change: -0.541 nm
doubled fluence step: O retained 77.68 /nm^2, change -0.529 nm
depth 0.28 nm: O fraction 0.208, density 64.8 /nm^3
depth 1.05 nm: O fraction 0.225, density 65.5 /nm^3
depth 1.74 nm: O fraction 0.238, density 66.2 /nm^3
depth 2.82 nm: O fraction 0.232, density 65.9 /nm^3
depth 3.94 nm: O fraction 0.166, density 63.0 /nm^3
depth 4.94 nm: O fraction 0.108, density 60.6 /nm^3
depth 5.76 nm: O fraction 0.092, density 60.0 /nm^3
depth 6.95 nm: O fraction 0.038, density 58.0 /nm^3
peak O fraction: 0.252 at 0.73 nm; TiO2 has 0.667
density range: 56.6 to 66.8 /nm^3
histories per static yield: 2000
Ti yield, fresh target: 0.711 +- 0.027 per O
Ti yield, altered target: 0.527 +- 0.021 per O
O yield, altered target: 0.180 +- 0.010 per O
O yield, O barrier 2.5 eV: 0.327 +- 0.015 per O
thickness change with lighter oxide: -0.447 nm
thickness change if O takes no volume: -1.082 nm
O2+ charge dose: 801 uC/cm^2; current 0.1 mA/cm^2
exposure time: 8.01 s
rough diffusion inputs: D0 0.5 cm^2/s, activation 2.1 eV
thermal diffusion length at 300 K: 6.5e-11 nm
temperature for diffusion over one layer: 683 K
gas O / beam O arrival at 1e-08 Torr: 0.0057
```
